\section*{Counting factors in the equilibrium concentration of point defects}

A copper wiring line can hold self-interstitials in the form of $\langle100\rangle$ dumbbells: two copper atoms share one lattice site and lie on either side of it along a cubic axis. The equilibrium concentration of such a defect is a Boltzmann factor multiplied by a count of distinct states. The problems below build that count and then apply it to the dumbbell.

\textbf{Conventions.}
\begin{itemize}
\item The concentration $c$ is the mean number of defects per primitive cell. In an fcc metal this cell holds one atom.
\item A \emph{placement} is one distinct relaxed arrangement of the defect, with its position and orientation. Exchanging two atoms of the same element gives no new placement.
\item The free energy $g_f$ is the Gibbs free energy of formation of one placement in one state of its lowest electronic level. It includes the vibrational part and the exchange of atoms and electrons with reservoirs at fixed chemical potentials. It includes no entropy from the number of placements or from electronic degeneracy.
\item $k$ is the Boltzmann constant and $T$ the temperature.
\end{itemize}

\subsection*{Problem 1: From single-defect states to a concentration}

A large periodic crystal of $N$ primitive cells offers $m$ placements per cell, $M=mN$ in all. Each has the statistical weight $w$. An occupied placement excludes $b$ placements, itself included, all within a finite range. There is no other interaction. Find $c$ to second order in $w$.

\textbf{Solution.} Mark each defect with a factor $\lambda$, to be set to 1 at the end. One defect contributes $Mw$ to the partition function. Two defects can be placed in $M(M-b)/2$ ways, because their order does not matter. Hence
\begin{equation}
\Xi(\lambda)=1+\lambda Mw+\tfrac12\lambda^2M(M-b)w^2+\dots
\end{equation}
Taking the logarithm cancels the term in $M^2$:
\begin{equation}
\ln\Xi=\lambda Mw-\tfrac12\lambda^2Mb\,w^2+\dots
\end{equation}
By the Mayer cluster expansion, finite-range exclusion makes each higher order proportional to $M$ as well. The mean number of defects is $\lambda\,\partial\ln\Xi/\partial\lambda$ at $\lambda=1$. Division by $N$ gives
\begin{equation}
c=m\,w\,(1-b\,w+\dots).
\label{eq:dilute}
\end{equation}
In the dilute limit $bw\ll1$, the concentration is therefore $c=mw$: the single-defect partition function per cell.

\subsection*{Problem 2: The electronic factor}

A placement has electronic levels $j=0,1,\dots$ with degeneracies $g_j$ and energies $E_j$, measured from the lowest level, so that $E_0=0$. The vibrational free energy is taken to be the same in every level. Find $w$. Evaluate the electronic factor for a model semiconductor defect at 700 K with assumed degeneracies $g_0=2$ and $g_1=4$ and an assumed spacing of 50 meV.

\textbf{Solution.} Each electronic state adds its own Boltzmann factor, so
\begin{equation}
w=Z_{\mathrm{el}}\,e^{-g_f/kT},\qquad
Z_{\mathrm{el}}=\sum_j g_j\,e^{-E_j/kT}.
\label{eq:weight}
\end{equation}
For the model defect $Z_{\mathrm{el}}=3.75$. This is equivalent to lowering the free energy of formation by $kT\ln Z_{\mathrm{el}}$, which is 79.7 meV.

With $E_j$ and $g_j$ independent of temperature, the electronic entropy follows from the free energy $-kT\ln Z_{\mathrm{el}}$:
\begin{equation}
s_{\mathrm{el}}=k\ln Z_{\mathrm{el}}+\frac{\bar E}{T},\qquad
\bar E=\frac{1}{Z_{\mathrm{el}}}\sum_j g_jE_j\,e^{-E_j/kT}.
\end{equation}
If the lowest level is the sole level in the model, this reduces to $k\ln g_0$. A value of $g_f$ that already contains this entropy must not be multiplied by $g_0$ again.

\subsection*{Problem 3: The orientational factor}

A defect is centred on a site, and there are $\nu$ symmetry-equivalent sites of this kind per primitive cell. Let $G_{\mathrm{site}}$ be the group of crystal symmetry operations that leave the site fixed. Let $G_{\mathrm{defect}}$ be the subgroup of $G_{\mathrm{site}}$ that also leaves the placement unchanged. Find the number of equivalent placements per site, and apply the result to a $\langle100\rangle$ dumbbell on an fcc site.

\textbf{Solution.} Apply every operation of $G_{\mathrm{site}}$ to one placement. Two operations give the same result exactly when they differ by an element of $G_{\mathrm{defect}}$. Each distinct placement is thus produced $|G_{\mathrm{defect}}|$ times, and their number is
\begin{equation}
n_{\mathrm{or}}=\frac{|G_{\mathrm{site}}|}{|G_{\mathrm{defect}}|}.
\label{eq:orbit}
\end{equation}
This is the orbit--stabiliser theorem.

The operations at an fcc site permute the three cubic axes and reverse any of them. There are $3!$ permutations and $2^3$ choices of sign, so $|G_{\mathrm{site}}|=48$. A dumbbell along $z$ is unchanged if the $z$ axis maps onto itself with either sign. This leaves two permutations with $2^3$ sign choices each, so $|G_{\mathrm{defect}}|=16$. The quotient is 3: one placement for each cubic axis.

Reversing the dumbbell exchanges two identical atoms and adds nothing. If the two atoms were different elements, the sign of $z$ would have to be kept. The subgroup would then have 8 elements, and there would be 6 placements.

With $m=\nu n_{\mathrm{or}}$, the dilute form of \eqref{eq:dilute} and \eqref{eq:weight} give
\begin{equation}
c=\nu\,\frac{|G_{\mathrm{site}}|}{|G_{\mathrm{defect}}|}
\left(\sum_j g_j\,e^{-E_j/kT}\right)e^{-g_f/kT}.
\label{eq:main}
\end{equation}
The equivalent orientations have equal probabilities $1/n_{\mathrm{or}}$, so the orientational entropy per defect is
\begin{equation}
s_{\mathrm{or}}=-k\sum_{i=1}^{n_{\mathrm{or}}}\frac{1}{n_{\mathrm{or}}}\ln\frac{1}{n_{\mathrm{or}}}
=k\ln\frac{|G_{\mathrm{site}}|}{|G_{\mathrm{defect}}|}.
\end{equation}

Equation \eqref{eq:main} holds for each charge state separately, with its own symmetry, levels and $g_f$. Let $A$ and $B$ be two charge states with prefactors $m_AZ_A$ and $m_BZ_B$. Their concentrations are equal when
\begin{equation}
g_{f,A}-g_{f,B}=kT\ln\frac{m_AZ_A}{m_BZ_B}.
\end{equation}
Unequal prefactors therefore move the point of equal concentration away from the point of equal $g_f$.

\subsection*{Problem 4: A pair and its centre}

Two point defects occupy nearest-neighbour sites of an fcc crystal. Relaxation is assumed to keep the symmetry of the unrelaxed pair. Count the placements per primitive cell for two different defects and for two identical ones.

\textbf{Solution.} In units of half the cubic lattice constant, the nearest-neighbour vectors are $(\pm1,\pm1,0)$, $(\pm1,0,\pm1)$ and $(0,\pm1,\pm1)$, with independent signs. The coordination number is thus $z=12$. For different defects, put the first on the lattice site and the second on any neighbour. This gives $z=12$ placements per cell.

For identical defects, a vector and its negative describe the same set of pairs, counted from opposite ends. Keeping one vector of each such couple leaves $(1,\pm1,0)$, $(1,0,\pm1)$ and $(0,1,\pm1)$. Hence
\begin{equation}
m_{\mathrm{different}}=z=12,\qquad m_{\mathrm{identical}}=\frac z2=6.
\end{equation}

Equation \eqref{eq:main} gives the same answer when the midpoint of the bond is taken as the site. There are $\nu=6$ midpoints per cell, each with a site group of 8 elements. Four of these keep both ends in place and four exchange them. All 8 preserve an identical pair, so $n_{\mathrm{or}}=1$ and $m=6$. Four preserve a pair of different defects, so $n_{\mathrm{or}}=2$ and $m=12$. Taking an end atom as the site of an identical pair would count each pair twice.

\subsection*{Problem 5: Dumbbells in an unstressed copper line}

Model the interior of a copper line as a stress-free fcc crystal at 700 K. The assumed free energy of formation is $g_f=2.6$ eV. The whole electronic free energy is included in $g_f$, so $Z_{\mathrm{el}}=1$. A site holds at most one dumbbell, and dumbbells on different sites are independent. Find $c$ and the effect of leaving out the orientations.

\textbf{Solution.} With one site per cell and three orientations,
\begin{equation}
c=3\,e^{-g_f/kT}=5.73 \times 10^{-19}
\end{equation}
dumbbells per primitive cell, and hence per lattice site. The three orientations on one site exclude one another, so $b=3$ in \eqref{eq:dilute}. The relative second-order correction is $-3w$, whose magnitude equals the concentration just found.

Suppose that $g_f$ were extracted from this concentration with a prefactor of 1. The result would be
\begin{equation}
g_{\mathrm{app}}=-kT\ln c=g_f-kT\ln3.
\end{equation}
For this model the apparent value is too low by 66.3 meV.

\subsection*{Problem 6: Dumbbells in a stressed copper line}

The model line now carries a uniaxial tensile stress $\sigma=0.2$ GPa along the cubic $z$ axis at 300 K. A dumbbell has the elastic dipole component $P_a$ along its axis and $P_t$ across it, with an assumed difference $P_a-P_t=1$ eV. Its energy in a strain $\varepsilon$ is $-\sum_{ij}P_{ij}\varepsilon_{ij}$, and its vibrational free energy does not depend on orientation. The elastic constants of copper are the compiled room-temperature values $C_{11}=168.3$ GPa and $C_{12}=121.2$ GPa (listed by D. N. Blaschke). Find the equilibrium share of each orientation and the orientational entropy.

\textbf{Solution.} Hooke's law for a cubic crystal with stress along $z$ alone reads
\begin{equation}
\sigma=C_{11}\varepsilon_{zz}+2C_{12}\varepsilon_{xx},\qquad
0=(C_{11}+C_{12})\varepsilon_{xx}+C_{12}\varepsilon_{zz}.
\end{equation}
Subtracting the second equation from the first gives
\begin{equation}
\varepsilon_{zz}-\varepsilon_{xx}=\frac{\sigma}{C_{11}-C_{12}}.
\end{equation}
The dipole energies of a $z$ and an $x$ dumbbell therefore differ by
\begin{equation}
E_z-E_x=-(P_a-P_t)(\varepsilon_{zz}-\varepsilon_{xx})
=-\frac{(P_a-P_t)\,\sigma}{C_{11}-C_{12}}.
\end{equation}
This is −4.25 meV. The $x$ and $y$ orientations remain equivalent. With $r=e^{-(E_z-E_x)/kT}=1.18$, the shares are
\begin{equation}
p_z=\frac{r}{2+r}=0.371,\qquad p_x=p_y=\frac{1}{2+r}=0.315.
\end{equation}

In the concentration, $3e^{-g_f/kT}$ is replaced by $(2+r)e^{-g_x/kT}$, where $g_x$ is the free energy of formation of an $x$ dumbbell under stress. The orientational entropy becomes
\begin{equation}
\frac{s_{\mathrm{or}}}{k}=-\sum_i p_i\ln p_i
=\ln(2+r)-\frac{r\ln r}{2+r}=1.096.
\end{equation}
It lies below the unstressed value $\ln3=1.099$. Setting $\sigma=0$ gives $r=1$ and restores three equally populated orientations, with the full entropy $k\ln3$.